\section*{Appendix: Radial overlay from a nonuniform film force}

A circular wafer has radius $R$, thickness $h$, Young's modulus $E$ and Poisson ratio $\nu$, and is modelled as an isotropic, linearly elastic thin plate in plane stress. Marks are printed while the wafer carries no film force. A film is then deposited, and the wafer is exposed again. At both exposures the chuck holds the wafer flat by normal forces and exerts no in-plane traction. The temperature is the same at both exposures.

The radial displacement $u(r)$ of the printed marks between the two exposures is positive outward. The film force per unit length, $F(r)$, is stress times film thickness, positive in tension and equal in the radial and hoop directions. It is the force in the film on the flat wafer. It is prescribed and bounded, and the stiffness of the film is omitted. A prime denotes $d/dr$. Two abbreviations are used throughout:
\begin{equation}
I(r)=\int_0^r F(s)\,s\,ds,\qquad k=\frac{1-\nu^2}{Eh}.
\end{equation}

\subsection*{Problem 1. Force balance}

Show that the combination $u'+u/r+kF$ has the same value at every radius, including the case in which $F$ jumps at some radii.

\paragraph{Solution.}
Since the wafer is flat, its in-plane displacement does not vary through the thickness. The radial strain is $u'$ and the hoop strain is $u/r$. Adding the film force to the plane-stress forces of the wafer gives the total forces per unit length
\begin{equation}
N_r=\frac1k\left(u'+\nu\frac ur\right)+F,\qquad
N_\theta=\frac1k\left(\frac ur+\nu u'\right)+F .
\end{equation}
Consider a sector element of angle $d\theta$ and length $dr$. The radial forces on its two curved sides contribute $(rN_r)'\,dr\,d\theta$, and the hoop forces on its straight sides contribute $-N_\theta\,dr\,d\theta$. The chuck adds no in-plane force, so
\begin{equation}
(rN_r)'-N_\theta=0 .
\end{equation}
Insert the forces where $F$ is differentiable. The terms in $\nu$ cancel, and division by $r$ leaves
\begin{equation}
\frac1k\left(u''+\frac{u'}r-\frac u{r^2}\right)+F'=0
\quad\Longrightarrow\quad
\left(u'+\frac ur+kF\right)'=0 .
\end{equation}
At a jump of $F$, the displacement $u$ is continuous because the wafer does not tear, and $N_r$ is continuous by force balance. Hence $u'+kF$ is continuous, and so is $u'+u/r+kF$. The constant is therefore the same on both sides of the jump. Calling it $2\alpha$,
\begin{equation}
u'+\frac ur=-kF(r)+2\alpha .
\end{equation}
The left side is the relative change of area. Its variation across the wafer follows the local film force, with opposite sign.

\subsection*{Problem 2. Displacement of the free wafer}

Find $u(r)$ for a wafer whose edge is free of radial force.

\paragraph{Solution.}
The left side of the last equation is $(ru)'/r$. Multiply by $r$ and integrate from the centre. As $u$ is finite there, $ru$ vanishes at $r=0$, and
\begin{equation}
u(r)=-\frac{k\,I(r)}r+\alpha r .
\end{equation}
With $I'=Fr$, differentiation gives $u'=-kF+kI/r^2+\alpha$. The total radial force becomes
\begin{equation}
N_r(r)=(1-\nu)\frac{I(r)}{r^2}+\frac{(1+\nu)\alpha}{k}.
\end{equation}
The local value of $F$ has dropped out. The edge condition $N_r(R)=0$ fixes
\begin{equation}
\alpha=-k\,\frac{1-\nu}{1+\nu}\,\frac{I(R)}{R^2}
=-\frac{(1-\nu)^2}{Eh}\,\frac{I(R)}{R^2}.
\end{equation}
Substitution yields the radial overlay displacement:
\begin{equation}
u(r)=-\frac{1-\nu}{Eh}\left[\frac{1+\nu}{r}\,I(r)+(1-\nu)\frac{r}{R^2}\,I(R)\right].
\end{equation}
The first term depends on the film inside radius $r$. The second is a uniform scaling set by the film on the whole wafer.

\subsection*{Problem 3. Uniform film and edge displacement}

Evaluate the result for a uniform force $F_0$. Then show which property of a nonuniform film determines the displacement of the wafer edge.

\paragraph{Solution.}
For $F=F_0$ the integral is $I(r)=F_0r^2/2$. The two terms in the bracket add to $F_0r$, so
\begin{equation}
u(r)=-\frac{(1-\nu)F_0}{Eh}\,r .
\end{equation}
A uniform tensile film shrinks the flat wafer by a pure magnification. For general $F$, setting $r=R$ gives
\begin{equation}
u(R)=-\frac{1-\nu}{Eh}\,\frac{2I(R)}R
=-\frac{(1-\nu)R}{Eh}\,\bar F,\qquad
\bar F=\frac{2I(R)}{R^2}.
\end{equation}
Here $\bar F$ is the area average of the film force. Two films with equal averages move the edge equally, even if their radial profiles differ. A measurement of the edge displacement alone thus cannot reveal a ring-shaped stress zone.

\subsection*{Problem 4. Removing the magnification}

The second exposure is scaled by a factor $1+m$. Choose $m$ to minimise the area-weighted squared residual, and find the residual $v(r)=u(r)-mr$.

\paragraph{Solution.}
The quantity to be minimised is $\int_0^R(u-mr)^2\,r\,dr$. Its derivative with respect to $m$ vanishes at
\begin{equation}
m=\frac{\int_0^R u\,r^2\,dr}{\int_0^R r^3\,dr}
=\frac4{R^4}\int_0^R u\,r^2\,dr ,
\end{equation}
and its second derivative is positive. Define $J=\int_0^R I(r)\,r\,dr$. Inserting $u$ gives
\begin{equation}
m=-\frac{1-\nu}{Eh}\left[(1+\nu)\frac{4J}{R^4}+(1-\nu)\frac{I(R)}{R^2}\right].
\end{equation}
When $mr$ is subtracted from $u$, the terms in $I(R)$ cancel:
\begin{equation}
v(r)=-k\left[\frac{I(r)}r-\frac{4J}{R^4}\,r\right].
\end{equation}
Exchanging the order of integration expresses $J$ directly through the film force,
\begin{equation}
J=\frac12\int_0^R F(s)\,s\,(R^2-s^2)\,ds .
\end{equation}
For a uniform film $J=F_0R^4/8$ and $v=0$. Since $v$ is linear in $F$, a uniform background can be subtracted from the film force without changing the residual.

\subsection*{Problem 5. A ring-shaped stress zone}

Let $F=F_0+G$ for $a<r<b$ and $F=F_0$ elsewhere, with $G>0$ and $0<a<b<R$. Find $v(r)$ and locate its extrema.

\paragraph{Solution.}
The background $F_0$ does not enter $v$. The ring contributes
\begin{equation}
I_G(r)=\begin{cases}
0, & r\le a,\\
G(r^2-a^2)/2, & a\le r\le b,\\
G(b^2-a^2)/2, & r\ge b .
\end{cases}
\end{equation}
The last formula for $J$ gives $J_G=G(b^2-a^2)(2R^2-a^2-b^2)/8$. With
\begin{equation}
\gamma=\frac{4J_G}{GR^4}=\frac{(b^2-a^2)(2R^2-a^2-b^2)}{2R^4},
\end{equation}
the residual is
\begin{equation}
v(r)=kG\begin{cases}
\gamma r, & r\le a,\\[\smallskipamount]
\gamma r-\dfrac{r^2-a^2}{2r}, & a\le r\le b,\\[\medskipamount]
\gamma r-\dfrac{b^2-a^2}{2r}, & r\ge b .
\end{cases}
\end{equation}
To find the signs of the slopes, write
\begin{equation}
\gamma=\frac12\left[\left(1-\frac{a^2}{R^2}\right)^2-\left(1-\frac{b^2}{R^2}\right)^2\right],
\end{equation}
which shows that $0<\gamma<1/2$. Inside $a$ the slope is $kG\gamma>0$. Within the ring it is $kG[\gamma-1/2-a^2/(2r^2)]<0$. Outside $b$ it is $kG[\gamma+(b^2-a^2)/(2r^2)]>0$. The residual therefore rises to a local maximum at $a$, falls to a local minimum at $b$, and rises again to the edge. The largest magnitude on the wafer is the largest of $|v(a)|$, $|v(b)|$ and $|v(R)|$.

\subsection*{Problem 6. Oxide--nitride stack for 3D NAND}

A model oxide--nitride stack of thickness 5000 nm covers a wafer with $R=$ 150 mm and $h=$ 0.775 mm. Between $a=$ 100 mm and $b=$ 120 mm its stress is raised. The assumed elastic parameters of the wafer are $E=$ 150 GPa and $\nu=$ 0.2. The assumed net tensile stress of the stack is 100 MPa, and the assumed excess in the ring is 20 MPa. The marks were printed before the stack was deposited. Find the displacement before and after the magnification correction, and the stress excess that keeps the residual within 2 nm everywhere.

\paragraph{Solution.}
Stress times thickness gives a background force $F_0=$ 500 N/m and a ring excess $G=$ 100 N/m. For the full film force,
\begin{equation}
I(r)=\frac{F_0r^2}2+I_G(r).
\end{equation}
Adding the uniform-film scaling to the ring part of $m$ gives
\begin{equation}
m=-\frac{1-\nu}{Eh}\left\{F_0+G\left[(1+\nu)\gamma+(1-\nu)\frac{b^2-a^2}{2R^2}\right]\right\}.
\end{equation}
Here $\gamma=$ 0.0895, and the correction is $m=$ −3.57 parts per million. The formulas for $u$ and $v$ give the following values.

\begin{center}
\begin{tabular}{lrrr}
\hline
Position & $r$ (mm) & $u$ (nm) & $v$ (nm)\\
\hline
Inner ring boundary & 100 & -349.5 & 7.39\\
Outer ring boundary & 120 & -434.5 & -6.27\\
Wafer edge & 150 & -536.3 & -1.02\\
\hline
\end{tabular}
\end{center}

All three marks move inward. After the correction, the mark at the inner boundary lies outside its newly printed counterpart, and the mark at the outer boundary lies inside its own. Across the ring the residual changes by
\begin{equation}
v(a)-v(b)=kG\left[\frac{b^2-a^2}{2b}-\gamma(b-a)\right],
\end{equation}
which is 13.7 nm.

The largest magnitude in the table is at the inner boundary, and by Problem 5 it is the largest on the wafer. It is proportional to the stress excess $\Delta\sigma=G/t$, where $t$ is the stack thickness. Setting $v(a)$ equal to the tolerance $v_{\mathrm{tol}}$ gives
\begin{equation}
\Delta\sigma_{\max}=\frac{Eh\,v_{\mathrm{tol}}}{(1-\nu^2)\,t\,\gamma\,a},
\end{equation}
or 5.41 MPa for this model. The background stress does not enter this limit, because the magnification correction removes its whole contribution.